# Why nearest-neighbour donor hopping at low temperature needs compensation: a program that tests the result

```python
# RESULT UNDER TEST: with double occupancy frozen out, donor hopping needs
# empty donors, and at low temperature their fraction tends to K = N_A/N_D.
# Without compensation (K = 0) the empty fraction vanishes exponentially.
# Symbols: U = extra cost of a second electron on a donor, E_D = donor binding
# energy, t = coupling of two donors, W = binding of an empty site to a trap,
# x0, x1, x2 = fractions of empty, singly and doubly occupied donors.
# Ring energies are in units of kT; ring rates in units of the hop rate.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln


# ---------- quantum test: explicit fermion matrices ----------
def annihilators(mode_count):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    parity = np.diag([1.0, -1.0])
    result = []
    for k in range(mode_count):
        op = np.eye(1)
        for j in range(mode_count):
            factor = parity if j < k else lower if j == k else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return result


def site_numbers(ops):
    return [ops[2*i].T @ ops[2*i] + ops[2*i+1].T @ ops[2*i+1]
            for i in range(len(ops)//2)]


c = annihilators(6)
numbers = np.array([np.diag(n) for n in site_numbers(c)])
current = np.zeros((64, 64), complex)
for i in range(3):
    for spin in range(2):
        hop = c[2*((i+1) % 3)+spin].T @ c[2*i+spin]
        current += 1j*(hop - hop.T)


def projected_current(electrons):
    keep = np.where((numbers.sum(axis=0) == electrons)
                    & (numbers.max(axis=0) <= 1))[0]
    return np.abs(current[np.ix_(keep, keep)]).max()


blocked_current = projected_current(3)
open_current = projected_current(2)
assert blocked_current < 1e-14
assert open_current > 0.5

# Two donors: exchange splitting and bounded polarization under a bias.
c = annihilators(4)
n_left, n_right = site_numbers(c)
keep = np.where(np.diag(n_left+n_right) == 2)[0]
t_pair, u_pair, bias = 1.0, 100.0, 1.0
kinetic = sum(c[s].T @ c[2+s] + c[2+s].T @ c[s] for s in range(2))
double = sum(c[2*i].T @ c[2*i] @ c[2*i+1].T @ c[2*i+1] for i in range(2))
h_pair = -t_pair*kinetic + u_pair*double
levels = np.linalg.eigvalsh(h_pair[np.ix_(keep, keep)])
splitting = levels[1]-levels[0]
assert abs(splitting/(4*t_pair**2/u_pair)-1) < 0.01
h_bias = h_pair + 0.5*bias*(n_left-n_right)
ground = np.linalg.eigh(h_bias[np.ix_(keep, keep)])[1][:, 0]
shift = ground @ (n_right-n_left)[np.ix_(keep, keep)] @ ground
assert abs(shift/(16*t_pair**2*bias/u_pair**3)-1) < 0.01


# ---------- driven ring with spins and finite U ----------
def ring_current(electrons, u, trap=0.0, drive=1e-3, sites=4):
    states = [s for s in range(4**sites) if s.bit_count() == electrons]
    index = {s: k for k, s in enumerate(states)}

    def energy(s):
        occ = [((s >> (2*i)) & 3).bit_count() for i in range(sites)]
        return u*occ.count(2) + trap*occ[0]

    matrix = np.zeros((len(states), len(states)))
    flow = np.zeros(len(states))
    for s, k in index.items():
        for i in range(sites):
            if ((s >> (2*i)) & 3) in (1, 2):
                # spin relaxation makes all spin arrangements accessible
                new = index[s ^ (3 << (2*i))]
                matrix[new, k] += 1
                matrix[k, k] -= 1
            for spin in range(2):
                source = 1 << (2*i+spin)
                for direction in (-1, 1):
                    target = 1 << (2*((i+direction) % sites)+spin)
                    if s & source and not s & target:
                        moved = s ^ source ^ target
                        cost = energy(moved)-energy(s)
                        rate = min(1.0, np.exp(-cost))
                        rate *= np.exp(direction*drive/2)
                        matrix[index[moved], k] += rate
                        matrix[k, k] -= rate
                        flow[k] += direction*rate
    matrix[0] = 1
    rhs = np.zeros(len(states))
    rhs[0] = 1
    return flow @ np.linalg.solve(matrix, rhs)/sites/drive


ring = {n: ring_current(n, 25.0) for n in (1, 2, 3)}
for n, value in ring.items():
    assert abs(value/(n*(4-n)/(4*3))-1) < 1e-5
filled_12 = ring_current(4, 12.0, drive=0.01)
filled_14 = ring_current(4, 14.0, drive=0.01)
activation = np.log(filled_12/filled_14)/2
assert filled_12 > 0 and abs(activation-1) < 1e-3
trap_depth = 3.0
trapped = ring_current(3, 25.0, trap=trap_depth)
trap_formula = np.exp(-trap_depth)/(1+3*np.exp(-trap_depth))
assert abs(trapped/trap_formula-1) < 1e-4


# ---------- canonical counting against the site-statistics law ----------
def counted_doubles(sites, missing, u):
    m = np.arange(6000)
    single = sites-missing-2*m
    logw = (-gammaln(m+1)-gammaln(m+missing+1)-gammaln(single+1)
            + single*np.log(2)-u*m)
    weight = np.exp(logw-logw.max())
    return (m @ weight)/weight.sum()/sites


count_sites, count_u = 200000, 10.0
counts = {}
for k_count in (0.0, 0.01):
    counted = counted_doubles(count_sites, round(k_count*count_sites), count_u)
    law = brentq(lambda x: x*(x+k_count)
                 - np.exp(-count_u)*(1-k_count-2*x)**2/4, 0, 0.4)
    assert abs(counted/law-1) < 2e-3
    counts[k_count] = (counted, law)


# ---------- worked example, including conduction-band electrons ----------
donors = 1e17             # cm^-3
binding = 45.0            # meV
second_binding = 2.0      # meV
u_donor = binding-second_binding
compensation = 0.02
permittivity = 12.0
hop_rate = 1e6            # s^-1
k_mev = const.k/const.e*1e3


def band_ratio(temp):
    density = 2*(const.m_e*const.k*temp/(2*np.pi*const.hbar**2))**1.5
    return density*1e-6/donors


def populations(temp, k_ratio):
    beta = 1/(k_mev*temp)

    def parts(log_z):
        z = np.exp(log_z)
        double_weight = z*z*np.exp(-beta*u_donor)
        total = 1+2*z+double_weight
        band = band_ratio(temp)*np.exp(-beta*binding)*z
        return 1/total, 2*z/total, double_weight/total, band

    def imbalance(log_z):
        x0, _, x2, band = parts(log_z)
        return np.log(x0)-np.log(k_ratio+x2+band)

    return parts(brentq(imbalance, -30, 120, xtol=1e-12))


table = []
for temp in (5.0, 10.0, 20.0):
    pure = populations(temp, 0.0)
    comp = populations(temp, compensation)
    beta = 1/(k_mev*temp)
    low_t = np.sqrt(np.exp(-beta*u_donor)/4
                    + band_ratio(temp)*np.exp(-beta*binding)/2)
    assert abs(pure[0]/low_t-1) < 1e-4
    assert abs(comp[0]/compensation-1) < 1e-6
    table.append((temp, pure, comp, low_t))
# The general balance law is also checked where the populations are not small.
for temp in (60.0, 100.0):
    x0, x1, x2, band = populations(temp, compensation)
    beta = 1/(k_mev*temp)
    right = (x1**2*np.exp(-beta*u_donor)/4
             + band_ratio(temp)*x1*np.exp(-beta*binding)/2)
    assert abs(x0*(x0-compensation)/right-1) < 1e-7

crossover = brentq(lambda temp: populations(temp, 0.0)[0]-compensation, 20, 200)
spacing = (donors*1e6)**(-1/3)
coulomb = const.e/(4*np.pi*const.epsilon_0*permittivity*spacing)*1e3
kt5 = k_mev*5
sigma = (const.e**2*hop_rate*compensation*(1-compensation)
         / (spacing*const.k*5))*0.01

print(f"Projected current, 3 sites 3 electrons: {blocked_current:.1e} (units t)")
print(f"Projected current, 3 sites 2 electrons: {open_current:.3f} (units t)")
print(f"Pair model: t = {t_pair:.0f}, U = {u_pair:.0f}, V = {bias:.0f} (units t)")
print(f"Pair singlet-triplet splitting: {splitting:.6f} (units t)")
print(f"Pair charge shift under bias: {shift:.4e} electrons")
for n, value in ring.items():
    print(f"Ring 4 sites {n} electrons, current/drive: {value:.6f} (hop rate)")
print(f"Filled ring, U/kT=12, current/drive: {filled_12:.4e} (hop rate)")
print(f"Filled ring, U/kT=14, current/drive: {filled_14:.4e} (hop rate)")
print(f"Filled-ring activation energy / U: {activation:.5f}")
print(f"Trap depth W/kT: {trap_depth:.1f}")
print(f"Trapped empty site, current/drive: {trapped:.6f} (hop rate)")
print(f"Counting test: {count_sites} sites, U/kT = {count_u:.0f}")
for k_count, (counted, law) in counts.items():
    print(f"K={k_count:.2f} double fraction: count {counted:.6e}, law {law:.6e}")
print(f"Donor density: {donors:.1e} cm^-3")
print(f"First-electron binding: {binding:.1f} meV")
print(f"Second-electron binding: {second_binding:.1f} meV")
print(f"Double-occupancy cost U: {u_donor:.1f} meV")
print(f"Compensation K: {compensation:.2f}")
print(f"Acceptor density: {compensation*donors:.2e} cm^-3")
for temp, pure, comp, low_t in table:
    print(f"T={temp:.0f} K: kT = {k_mev*temp:.4f} meV")
    print(f"  K=0 empty fraction: {pure[0]:.4e}; low-T law {low_t:.4e}")
    print(f"  K=0 double fraction: {pure[2]:.4e}; band/donors {pure[3]:.4e}")
    print(f"  K=0 empty density: {pure[0]*donors:.4e} cm^-3")
    print(f"  K={compensation:.2f} empty fraction: {comp[0]:.8f}")
print(f"K=0 empty fraction reaches {compensation:.2f} at: {crossover:.2f} K")
print(f"Donor spacing R: {spacing*1e9:.2f} nm")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Coulomb energy at R: {coulomb:.3f} meV")
print(f"Coulomb energy / kT at 5 K: {coulomb/kt5:.2f}")
print(f"Boltzmann factor of that energy at 5 K: {np.exp(-coulomb/kt5):.3e}")
print(f"Chosen hop rate: {hop_rate:.1e} s^-1")
print(f"Equal-energy conductivity at 5 K: {sigma:.4e} S/cm")
print("done: every assertion held")
```

Printed output:

```
Projected current, 3 sites 3 electrons: 0.0e+00 (units t)
Projected current, 3 sites 2 electrons: 1.000 (units t)
Pair model: t = 1, U = 100, V = 1 (units t)
Pair singlet-triplet splitting: 0.039984 (units t)
Pair charge shift under bias: 1.5978e-05 electrons
Ring 4 sites 1 electrons, current/drive: 0.250000 (hop rate)
Ring 4 sites 2 electrons, current/drive: 0.333333 (hop rate)
Ring 4 sites 3 electrons, current/drive: 0.250000 (hop rate)
Filled ring, U/kT=12, current/drive: 1.2288e-05 (hop rate)
Filled ring, U/kT=14, current/drive: 1.6631e-06 (hop rate)
Filled-ring activation energy / U: 0.99999
Trap depth W/kT: 3.0
Trapped empty site, current/drive: 0.043317 (hop rate)
Counting test: 200000 sites, U/kT = 10
K=0.00 double fraction: count 3.345184e-03, law 3.346425e-03
K=0.01 double fraction: count 1.006188e-03, law 1.006573e-03
Donor density: 1.0e+17 cm^-3
First-electron binding: 45.0 meV
Second-electron binding: 2.0 meV
Double-occupancy cost U: 43.0 meV
Compensation K: 0.02
Acceptor density: 2.00e+15 cm^-3
T=5 K: kT = 0.4309 meV
  K=0 empty fraction: 1.0719e-22; low-T law 1.0719e-22
  K=0 double fraction: 1.0609e-22; band/donors 1.1044e-24
  K=0 empty density: 1.0719e-05 cm^-3
  K=0.02 empty fraction: 0.02000000
T=10 K: kT = 0.8617 meV
  K=0 empty fraction: 8.3253e-12; low-T law 8.3253e-12
  K=0 double fraction: 6.4046e-12; band/donors 1.9207e-12
  K=0 empty density: 8.3253e+05 cm^-3
  K=0.02 empty fraction: 0.02000000
T=20 K: kT = 1.7235 meV
  K=0 empty fraction: 3.6789e-06; low-T law 3.6789e-06
  K=0 double fraction: 9.9242e-07; band/donors 2.6865e-06
  K=0 empty density: 3.6789e+11 cm^-3
  K=0.02 empty fraction: 0.02000000
K=0 empty fraction reaches 0.02 at: 51.98 K
Donor spacing R: 21.54 nm
Relative permittivity: 12.0
Coulomb energy at R: 5.570 meV
Coulomb energy / kT at 5 K: 12.93
Boltzmann factor of that energy at 5 K: 2.432e-06
Chosen hop rate: 1.0e+06 s^-1
Equal-energy conductivity at 5 K: 3.3829e-06 S/cm
done: every assertion held
```
